# Counting Gates Whose Grains All Have the Low Work Function: a program that tests the result

```python
# Result under test: for n = 10 equal, independent grains, each of low work
# function with probability p = 0.4, the exact all-low probability p**n is about
# twice the Gaussian tail Q(z), z = sqrt(n*q/p), cut at K = n without continuity
# correction. K = number of low grains, q = 1 - p, Q(z) = standard normal
# probability above z. Work functions are in eV, lengths in nm.
import itertools
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.stats import norm

p = 0.4
q = 1.0 - p
gate_width, gate_length, grain_side = 50.0, 20.0, 10.0
n = round(gate_width * gate_length / grain_side**2)
wf_low, wf_high = 4.4, 4.6
wf_step = wf_high - wf_low
temperature = 300.0
kT = constants.k * temperature / constants.e


def density(x):
    return math.exp(-0.5 * x * x) / math.sqrt(2.0 * math.pi)


def tail_by_quadrature(z):
    return quad(density, z, z + 12.0, epsabs=0.0, epsrel=1e-10, limit=200)[0]


# Exact probability against direct random sampling of gates
exact = p**n
rng = np.random.default_rng(12345)
chunks, chunk_size = 20, 200000
samples = chunks * chunk_size
hits = 0
for _ in range(chunks):
    hits += int(np.all(rng.random((chunk_size, n)) < p, axis=1).sum())
sampled = hits / samples
sampling_error = math.sqrt(exact * (1.0 - exact) / samples)
assert abs(sampled - exact) < 4.0 * sampling_error

# Moments by enumeration of every grain pattern (1 = low, 0 = high)
patterns = np.array(list(itertools.product([0, 1], repeat=n)))
weights = np.prod(np.where(patterns == 1, p, q), axis=1)
counts = patterns.sum(axis=1)
mean_k = float(weights @ counts)
var_k = float(weights @ (counts - mean_k) ** 2)
assert abs(weights.sum() - 1.0) < 1e-12
assert abs(mean_k - n * p) < 1e-12
assert abs(var_k - n * p * q) < 1e-12
sigma_k = math.sqrt(var_k)
z = (n - mean_k) / sigma_k
assert abs(z**2 - n * q / p) < 1e-10

# Gaussian tails by quadrature, and the hand bounds on the plain tail
plain = tail_by_quadrature(z)
z_corrected = (n - 0.5 - mean_k) / sigma_k
corrected = tail_by_quadrature(z_corrected)
lower = density(z) * (1 / z - 1 / z**3)
upper = density(z) * (1 / z - 1 / z**3 + 3 / z**5)
assert lower < plain < upper
ratio = exact / plain
assert 1.9 < ratio < 2.0
assert plain < exact < corrected
largest_error = max(
    abs(float(weights[counts >= k].sum()) - norm.sf((k - mean_k) / sigma_k))
    for k in range(n + 1))
assert largest_error > 100.0 * abs(exact - plain)


# Dependence of the ratio on the number of grains
def log_ratio(number):
    return number * math.log(p) - norm.logsf(math.sqrt(number * q / p))


exponent = math.log(p) + q / (2.0 * p)
assert exponent < 0.0
large_n = 200
asymptotic = (0.5 * math.log(2.0 * math.pi * large_n * q / p)
              + large_n * exponent)
# The first omitted term of the tail series is of relative size p/(n*q)
assert abs(log_ratio(large_n) - asymptotic) < 1.1 * p / (large_n * q)
crossing = next(m for m in range(1, 100) if log_ratio(m) < 0.0)
assert all(log_ratio(m) < 0.0 for m in range(crossing, 300))

# Area-averaged work function of equal grains
wf_gate = wf_high - wf_step * counts / n
wf_mean = float(weights @ wf_gate)
wf_sigma = math.sqrt(float(weights @ (wf_gate - wf_mean) ** 2))
assert abs(wf_sigma - wf_step * math.sqrt(p * q / n)) < 1e-12

# Unequal areas at fixed grain number
relative_areas = np.linspace(0.5, 1.5, n)
fractions = relative_areas / relative_areas.sum()
wf_uneven = wf_high - wf_step * (patterns @ fractions)
uneven_mean = float(weights @ wf_uneven)
uneven_sigma = math.sqrt(float(weights @ (wf_uneven - uneven_mean) ** 2))
uneven_formula = wf_step * math.sqrt(p * q * float(np.sum(fractions**2)))
assert abs(uneven_sigma - uneven_formula) < 1e-12
uneven_all_low = float(weights[wf_uneven < wf_low + 1e-9].sum())
assert abs(uneven_all_low / exact - 1.0) < 1e-10
uneven_tail = tail_by_quadrature((uneven_mean - wf_low) / uneven_sigma)

# Poisson grain number, given at least one grain
poisson_sum = sum(math.exp(-n) * n**m / math.factorial(m) * p**m
                  for m in range(1, 100)) / (1.0 - math.exp(-n))
poisson = (math.exp(-n * q) - math.exp(-n)) / (1.0 - math.exp(-n))
assert abs(poisson_sum / poisson - 1.0) < 1e-10

# Neighbour correlation r along a chain of grains
r = 0.1
chain = np.where(patterns[:, 0] == 1, p, q)
for i in range(1, n):
    low_chance = np.where(patterns[:, i - 1] == 1, p + r * q, p * (1.0 - r))
    chain = chain * np.where(patterns[:, i] == 1, low_chance, 1.0 - low_chance)
assert np.allclose(chain @ patterns, p, atol=1e-12)
for i in range(n - 1):
    covariance = chain @ ((patterns[:, i] - p) * (patterns[:, i + 1] - p))
    assert abs(covariance / (p * q) - r) < 1e-12
correlated = float(chain[counts == n].sum())
assert abs(correlated / (p * (p + r * q) ** (n - 1)) - 1.0) < 1e-10


# Subthreshold current through strips: conductance falls as exp(-wf/kT) if the
# channel barrier follows the work function one to one, as assumed here
def side_by_side(wf):
    return wf_low - kT * math.log(np.mean(np.exp(-(wf - wf_low) / kT)))


def one_behind_another(wf):
    return wf_low + kT * math.log(np.mean(np.exp((wf - wf_low) / kT)))


def series_by_kirchhoff(wf):
    g = np.exp(-(wf - wf_low) / kT)
    matrix = (np.diag(g[:-1] + g[1:]) - np.diag(g[1:-1], 1)
              - np.diag(g[1:-1], -1))
    source = np.zeros(len(g) - 1)
    source[0] = g[0]
    potential = np.linalg.solve(matrix, source)
    current = g[-1] * potential[-1]
    return wf_low - kT * math.log(current * len(g))


typical_low = round(mean_k)
strips = np.array([wf_low] * typical_low + [wf_high] * (n - typical_low))
strips = rng.permutation(strips)
wf_parallel = side_by_side(strips)
wf_series = one_behind_another(strips)
assert abs(series_by_kirchhoff(strips) - wf_series) < 1e-9
assert wf_parallel < strips.mean() < wf_series
all_low_strips = np.full(n, wf_low)
assert abs(side_by_side(all_low_strips) - wf_low) < 1e-12
assert abs(series_by_kirchhoff(all_low_strips) - wf_low) < 1e-9

print(f"gate width, length, grain side: {gate_width:.0f}, "
      f"{gate_length:.0f}, {grain_side:.0f} nm")
print(f"number of grains n: {n}")
print(f"low probability p, high probability q: {p:.1f}, {q:.1f}")
print(f"low, high work function: {wf_low:.1f}, {wf_high:.1f} eV")
print(f"exact all-low probability: {exact:.6e}")
print(f"sampled gates, all-low gates found: {samples}, {hits}")
print(f"sampled probability: {sampled:.3e} +- {sampling_error:.1e}")
print(f"mean and variance of K: {mean_k:.3f}, {var_k:.3f}")
print(f"standard deviation of K: {sigma_k:.4f}")
print(f"z without correction, z squared: {z:.4f}, {z*z:.3f}")
print(f"exp(-z^2/2): {math.exp(-z*z/2):.4e}")
print(f"normal density at z: {density(z):.4e}")
print(f"lower, upper bound on tail: {lower:.4e}, {upper:.4e}")
print(f"Gaussian tail without correction: {plain:.4e}")
print(f"ratio exact/plain tail: {ratio:.3f}")
print(f"ratio bounds by hand: {exact/upper:.3f} to {exact/lower:.3f}")
print(f"z with continuity correction: {z_corrected:.4f}")
print(f"Gaussian tail with correction: {corrected:.4e}")
print(f"ratio corrected/plain tail: {corrected/plain:.3f}")
print(f"ratio exact/corrected tail: {exact/corrected:.3f}")
print(f"largest absolute tail error, any cut: {largest_error:.3f}")
print(f"absolute error at K = n: {abs(exact-plain):.2e}")
print(f"exponent per grain, ln p + q/(2p): {exponent:.4f}")
for m in (5, 10, 15, 20, 40):
    print(f"ratio exact/plain for {m} grains: {math.exp(log_ratio(m)):.3f}")
print(f"first grain number with ratio below 1: {crossing}")
print(f"all-low gates per million, exact: {1e6*exact:.1f}")
print(f"per million, plain Gaussian: {1e6*plain:.1f}")
print(f"per million, corrected Gaussian: {1e6*corrected:.1f}")
print(f"mean gate work function: {wf_mean:.3f} eV")
print(f"its standard deviation: {wf_sigma:.4f} eV")
print(f"all-low shift from mean: {wf_low-wf_mean:.3f} eV")
print(f"unequal areas, relative range: {relative_areas[0]:.1f} to "
      f"{relative_areas[-1]:.1f}")
print(f"unequal areas, standard deviation: {uneven_sigma:.4f} eV")
print(f"unequal areas, plain Gaussian tail: {uneven_tail:.3e}")
print(f"unequal areas, ratio exact/plain: {exact/uneven_tail:.3f}")
print(f"Poisson grain number, all-low: {poisson:.3e}")
print(f"Poisson result/fixed-number result: {poisson/exact:.1f}")
print(f"neighbour correlation r: {r:.1f}")
print(f"correlated all-low probability: {correlated:.3e}")
print(f"correlated/independent result: {correlated/exact:.2f}")
for shifted_p in (p - 0.05, p + 0.05):
    print(f"all-low probability at p = {shifted_p:.2f}: {shifted_p**n:.3e}")
print(f"temperature, kT: {temperature:.0f} K, {kT:.5f} eV")
print(f"low strips in current example: {typical_low}")
print(f"effective work function, side by side: {wf_parallel:.3f} eV")
print(f"effective work function, area average: {strips.mean():.3f} eV")
print(f"effective work function, in series: {wf_series:.3f} eV")
print("tests ok")
```

Output:

```
gate width, length, grain side: 50, 20, 10 nm
number of grains n: 10
low probability p, high probability q: 0.4, 0.6
low, high work function: 4.4, 4.6 eV
exact all-low probability: 1.048576e-04
sampled gates, all-low gates found: 4000000, 407
sampled probability: 1.018e-04 +- 5.1e-06
mean and variance of K: 4.000, 2.400
standard deviation of K: 1.5492
z without correction, z squared: 3.8730, 15.000
exp(-z^2/2): 5.5308e-04
normal density at z: 2.2065e-04
lower, upper bound on tail: 5.3173e-05, 5.3933e-05
Gaussian tail without correction: 5.3756e-05
ratio exact/plain tail: 1.951
ratio bounds by hand: 1.944 to 1.972
z with continuity correction: 3.5502
Gaussian tail with correction: 1.9244e-04
ratio corrected/plain tail: 3.580
ratio exact/corrected tail: 0.545
largest absolute tail error, any cut: 0.118
absolute error at K = n: 5.11e-05
exponent per grain, ln p + q/(2p): -0.1663
ratio exact/plain for 5 grains: 3.319
ratio exact/plain for 10 grains: 1.951
ratio exact/plain for 15 grains: 1.022
ratio exact/plain for 20 grains: 0.509
ratio exact/plain for 40 grains: 0.025
first grain number with ratio below 1: 16
all-low gates per million, exact: 104.9
per million, plain Gaussian: 53.8
per million, corrected Gaussian: 192.4
mean gate work function: 4.520 eV
its standard deviation: 0.0310 eV
all-low shift from mean: -0.120 eV
unequal areas, relative range: 0.5 to 1.5
unequal areas, standard deviation: 0.0325 eV
unequal areas, plain Gaussian tail: 1.123e-04
unequal areas, ratio exact/plain: 0.934
Poisson grain number, all-low: 2.433e-03
Poisson result/fixed-number result: 23.2
neighbour correlation r: 0.1
correlated all-low probability: 3.689e-04
correlated/independent result: 3.52
all-low probability at p = 0.35: 2.759e-05
all-low probability at p = 0.45: 3.405e-04
temperature, kT: 300 K, 0.02585 eV
low strips in current example: 4
effective work function, side by side: 4.424 eV
effective work function, area average: 4.520 eV
effective work function, in series: 4.587 eV
tests ok
```
